\section*{How the test amplitude shifts a quasistatic gate capacitance reading}

\section*{Question}

I measure the quasistatic capacitance of a high-$k$ gate stack on p-type silicon in order to extract the interface-trap density. A slow sine of peak amplitude $A$ is added to the gate bias $V$, and a lock-in amplifier reads the capacitive current. When I raise $A$ to get a cleaner signal, the capacitance near threshold rises too.

I was told that the shift is $A^2/8$ times the second voltage derivative of the capacitance, and I cannot reproduce the factor. My attempt was to average the capacitance over a period:
\[
\frac{1}{2\pi}\int_0^{2\pi} C(V+A\cos\theta)\,d\theta
\simeq C+\tfrac12 A^2C''\cdot\tfrac12 = C+\tfrac14A^2C'' .
\]
That is twice too large. If I instead divide the total charge swing by the total voltage swing, I get $1/6$. Which factor is right, how large may $A$ be before the formula fails, and does any of this matter for the trap density? My stack has about $0.8$ nm of SiO$_2$ under $3.5$ nm of HfO$_2$, I work at 100 Hz, and the source and drain of the test transistor are tied to its body.

\section*{Answer}

All three factors are correct averages, but of different things. A lock-in does not weight all moments of the cycle equally. The capacitive current is proportional to the rate of change of the voltage, which is largest at the central value and vanishes at the turning points, so the extremes of the swing count for less than in your time average.

\subsection*{What the instrument reports}

Let $Q(V)$ be the gate charge per area and $C=dQ/dV$. ``Quasistatic'' means here that the charge, including traps and minority carriers, follows the instantaneous voltage, so that $Q$ is a single-valued function of it. With $\theta=\omega t$ and gate voltage $V+A\cos\theta$, the chain rule gives the current density
\begin{equation}
J=\frac{dQ}{dt}=-\omega A\,C(V+A\cos\theta)\,\sin\theta .
\label{J}
\end{equation}
For a constant capacitance this is $-\omega AC\sin\theta$. A lock-in with a sine reference extracts the coefficient of $-\sin\theta$ in the current and divides it by $\omega A$. The Fourier coefficient of a sine is $1/\pi$ times the integral over a period, so the reading is
\begin{equation}
C_m=-\frac{1}{\pi\omega A}\int_0^{2\pi}J\sin\theta\,d\theta
=\frac1\pi\int_0^{2\pi}C(V+A\cos\theta)\,\sin^2\theta\,d\theta .
\label{weight}
\end{equation}
One factor $\sin\theta$ comes from the current and the other from the detection. No expansion in $A$ has been made yet: the reading is an average of $C$ over the swing with the weight $\sin^2\theta/\pi$.

A static leakage current $J_L(V+A\cos\theta)$ does not enter, however nonlinear it is. It is even under $\theta\to-\theta$ while $\sin\theta$ is odd, so its integral against $\sin\theta$ vanishes. This requires a correctly set detection phase.

\subsection*{The factor one eighth}

Write $\langle f\rangle=\frac1\pi\int_0^{2\pi}f\sin^2\theta\,d\theta$. First, $\langle1\rangle=1$. Odd powers of $\cos\theta$ average to zero, because $\theta\to\pi-\theta$ reverses the cosine and leaves $\sin^2\theta$ unchanged. For the even powers, use $\sin\theta\cos\theta=\frac12\sin2\theta$:
\begin{align}
\langle\cos^2\theta\rangle&=\frac1\pi\int_0^{2\pi}\frac{\sin^22\theta}{4}\,d\theta=\frac14,\\
\langle\cos^4\theta\rangle&=\frac1\pi\int_0^{2\pi}\frac{1+\cos2\theta}{2}\,\frac{\sin^22\theta}{4}\,d\theta=\frac18 .
\end{align}
In the second line the term $\cos2\theta\,\sin^22\theta$ is the derivative of $\frac16\sin^32\theta$ and integrates to zero.

Now expand the capacitance about the bias with $x=A\cos\theta$:
\[
C(V+x)=C+C'x+\tfrac12C''x^2+\tfrac16C'''x^3+R(x),\qquad |R|\le\frac{M x^4}{24},
\]
where $M$ is the largest value of $|C''''|$ on $[V-A,V+A]$. Averaging term by term gives
\begin{equation}
C_m=C+\frac12\cdot\frac14\,A^2C''+\langle R\rangle
=C+\frac{A^2}{8}\,C''+\langle R\rangle,\qquad
|\langle R\rangle|\le\frac{A^4M}{24\cdot8}=\frac{A^4M}{192}.
\label{main}
\end{equation}
This is the result you were told. Where the capacitance curve is convex, the reading is too high; near a rounded maximum it is too low. The slope $C'$ drops out at this order because it contributes $\frac12C'A^2\cos^2\theta$ to the charge, which contains a constant and a second harmonic but no fundamental.

\subsection*{Where the other factors belong}

Your time average has $\langle\cos^2\theta\rangle$ replaced by $\frac12$, hence $\frac14$. It would describe a meter that samples the small-signal capacitance uniformly in time. For the full charge swing, expand $Q$ and note that even powers cancel in the difference:
\[
\frac{Q(V+A)-Q(V-A)}{2A}=\frac{1}{2A}\Big(2AC+\frac{2A^3}{6}C''+\dots\Big)=C+\frac{A^2}{6}C''+\dots
\]
That is the right formula for a meter that steps between the two end voltages and integrates the charge. It also holds for a lock-in that multiplies the unfiltered current by a square-wave reference, because the integral of $J$ over a half period is the full charge swing. The factor $\frac18$ needs a sine reference or a filter that passes only the fundamental, so check which kind of demodulator you have. Finally, if your generator displays an rms value, then $A^2=2V_{\rm rms}^2$ and the lock-in shift reads $V_{\rm rms}^2C''/4$.

\subsection*{Two limiting cases}

\emph{Exponential charge.} Suppose $Q\propto e^{V/V_0}$, as for carriers whose density follows a Boltzmann factor, and put $a=A/V_0$. Then $C(V+A\cos\theta)=C\,e^{a\cos\theta}$. Expanding the exponential and using the moments above,
\[
\frac{C_m}{C}=\langle e^{a\cos\theta}\rangle=1+\frac{a^2}{2}\cdot\frac14+\frac{a^4}{24}\cdot\frac18+\dots=1+\frac{a^2}{8}+\frac{a^4}{192}+\dots
\]
For $a=0.5$ direct evaluation gives $1.0315772$, against $1.0312500$ from the quadratic term and $1.0315755$ with the quartic one. The ratio of the quartic to the quadratic term is $a^2/24$, so in this case the leading order remains useful even for $a$ near one.

\emph{A corner in the curve.} The formula needs a smooth $C$. Let $C=C_0$ below some voltage and $C_0+g\,(V-V_k)$ above it, and place the bias at the corner $V_k$. The half of the cycle with $\cos\theta>0$ contributes
\[
C_m-C_0=\frac{gA}{\pi}\int_{-\pi/2}^{\pi/2}\cos\theta\,\sin^2\theta\,d\theta=\frac{gA}{\pi}\cdot\frac23=\frac{2gA}{3\pi}.
\]
The shift is now linear in $A$. A corner rounded over a range much narrower than the swing behaves in nearly the same way, so a plot of the reading against $A^2$ that is not straight is a sign that the swing is too large for \eqref{main}.

\subsection*{The curvature of a gate stack}

Let $\psi$ be the band bending in the silicon and count $V$ from the voltage at which $\psi=0$, with the trap charge there absorbed into this reference. Take a trap density $D$ per area and energy that is uniform over the swept range. The trap capacitance is then the constant $C_{it}=qD$, with $q$ the elementary charge and $D$ per cm$^2$ and eV. If $Y(\psi)$ is the magnitude of the silicon charge, then
\[
Q=C_{ox}(V-\psi)=Y+C_{it}\psi .
\]
Define $C_\sigma=dQ/d\psi=C_s+C_{it}$, where $C_s=dY/d\psi$. Differentiating $V=\psi+Q/C_{ox}$ gives
\[
s\equiv\frac{d\psi}{dV}=\frac{C_{ox}}{C_{ox}+C_\sigma},\qquad C=sC_\sigma=C_{ox}(1-s).
\]
Let a dot denote $d/d\psi$. Then $\dot s=-s^2\dot C_\sigma/C_{ox}$, and since $d/dV=s\,d/d\psi$,
\begin{align}
C'&=-C_{ox}\,s\,\dot s=s^3\dot C_\sigma,\nonumber\\
C''&=s\left(s^3\ddot C_\sigma+3s^2\dot s\,\dot C_\sigma\right)
=s^4\left[\ddot C_\sigma-\frac{3s\,\dot C_\sigma^2}{C_{ox}}\right].
\label{curv}
\end{align}

For $Y$ I use Boltzmann statistics. Let $u$ be the local potential divided by $\phi_t=k_BT/q$, $N$ the acceptor density, $n_i$ the intrinsic density and $r=(n_i/N)^2$. With a neutral bulk, the charge density is $qN[e^{-u}-1-r(e^u-1)]$. Multiplying Poisson's equation by the potential gradient and integrating from the bulk gives the surface field, and hence
\[
Y=\sqrt{2\epsilon_s qN\phi_t\,F},\qquad F=e^{-u}+u-1+r(e^u-u-1),
\]
now with $u=\psi/\phi_t$.

Take the bias at the classical threshold, $\psi=2\phi_t\ln(N/n_i)$, where $re^u=1$. Up to terms of order $r$ and $ru$, the function and its first three $u$-derivatives are $F=u$, $2$, $1$ and $1$. Differentiating $\sqrt F$ three times yields
\begin{align*}
C_s&=\frac{\sqrt{2\epsilon_sqN\phi_t}}{\phi_t\sqrt u}=\sqrt{\frac{2\epsilon_sqN}{\psi}},\\
\dot C_s&=\frac{C_s}{\phi_t}\Big(\frac12-\frac1u\Big),\qquad
\ddot C_s=\frac{C_s}{\phi_t^2}\Big(\frac12-\frac{3}{2u}+\frac{3}{u^2}\Big).
\end{align*}

\subsection*{Numbers for your stack}

I take relative permittivities 3.9 and 20 for the two layers, 11.7 for silicon, $N=10^{17}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $D=5\times10^{11}$ cm$^{-2}$eV$^{-1}$ and 300 K. The equivalent oxide thickness is $0.8+3.5\times3.9/20=1.48$ nm, so $C_{ox}=2.329\ \mu$F/cm$^2$, and $C_{it}=0.0801\ \mu$F/cm$^2$.

At threshold $\psi=0.833$ V and $V=0.933$ V. With $\phi_t=25.85$ mV, $u=32.24$ and $C_s=0.1996\ \mu$F/cm$^2$, the expressions above give $\dot C_s=3.62\ \mu$F/cm$^2$/V and $\ddot C_s=136.3\ \mu$F/cm$^2$/V$^2$. Then $s=0.893$, $C=0.2497\ \mu$F/cm$^2$ and
\[
C''=0.893^4\left[136.3-\frac{3(0.893)(3.62)^2}{2.329}\right]=0.635\,(136.3-15.1)=77.0\ \mu\text{F/cm}^2/\text{V}^2 .
\]
For $A=25$ mV the predicted shift is $(0.025)^2\times77.0/8=6.02\times10^{-3}\ \mu$F/cm$^2$, or 2.4\% of $C$.

To compare, the equation for $\psi$ was solved at 64 phases of the cycle and the fundamental of the charge was taken. This equals \eqref{weight} by an integration by parts. The bound uses the largest $|C''''|$ found at 21 points across the swing; a finer scan raises the last entry from 4.46 to 4.48.

\begin{center}
\begin{tabular}{cccc}
$A$ & computed shift & $A^2C''/8$ & bound on difference\\
(mV) & (nF/cm$^2$) & (nF/cm$^2$) & (nF/cm$^2$)\\
\hline
10 & 0.9631 & 0.9626 & 0.0012\\
25 & 6.031 & 6.016 & 0.172\\
50 & 24.14 & 24.07 & 4.46
\end{tabular}
\end{center}

The agreement at 50 mV, 0.3\% of the shift, is better than one may count on. At this bias $C''''=9.2\times10^3\ \mu$F/cm$^2$/V$^4$, whereas the bound corresponds to a largest value of $192\times4.46\times10^{-3}/(0.05)^4\simeq1.4\times10^5$ within the swing. The fourth derivative happens to be small at threshold, and at 50 mV its contribution $A^4C''''/192=0.30$ nF/cm$^2$ is itself largely cancelled by higher orders. The bound alone would allow a difference of 19\% at 50 mV and 3\% at 25 mV.

\subsection*{What it does to the trap density}

Solving $C=C_{ox}C_\sigma/(C_{ox}+C_\sigma)$ for $C_\sigma$ gives the usual extraction,
\[
qD=\frac{C\,C_{ox}}{C_{ox}-C}-C_s,\qquad
\frac{\partial(qD)}{\partial C}=\frac{C_{ox}^2}{(C_{ox}-C)^2}=\frac1{s^2},
\]
where the last step uses $C_{ox}-C=sC_{ox}$. With $C_s$ held at its true value, a small shift of the reading therefore appears as a false trap density
\begin{equation}
\Delta D=\frac{A^2C''}{8\,q\,s^2}.
\end{equation}
At 25 mV this is $6.02\times10^{-9}/(1.602\times10^{-19}\times0.797)=4.7\times10^{10}$ cm$^{-2}$eV$^{-1}$, or 9\% of the true density. At 10 mV it is 1.5\%. At 50 mV the full extraction gives $1.9\times10^{11}$, or 38\%. These figures belong to this bias. In the same model at $A=25$ mV the error in $D$ is 0.4\% at 100 mV below threshold, 16\% at 50 mV above it, and $-13\%$ at 100 mV above it, where $C''$ has turned negative. The relative error in $D$ exceeds that in $C$ because the traps supply only part of the capacitance. If you also obtain $\psi$ by integrating the measured curve, $C_s$ acquires an error of its own, which is not included here.

\subsection*{Choosing or removing the amplitude}

To keep the shift below a fraction $\eta$ of $C$, leading order requires $A<\sqrt{8\eta C/C''}$ where $C''>0$. For $\eta=0.5\%$ at this bias that is $\sqrt{8\times0.005\times0.2497/77.0}=11$ mV.

Alternatively, measure at $A/2$ and $A$. The quadratic shifts are in the ratio 1:4, so they cancel in
\[
C\simeq\frac{4C_m(A/2)-C_m(A)}{3}.
\]
With the readings $0.251211$ at 12.5 mV and $0.255737$ at 25 mV this gives $0.249702\ \mu$F/cm$^2$. The remaining error is $-0.0035$ nF/cm$^2$, against $6.03$ for the single reading at 25 mV. The price is noise. If the current noise is independent of $A$, the capacitance noise $\delta$ at amplitude $A$ becomes $2\delta$ at $A/2$, and the combination has noise $\sqrt{8^2+1}\,\delta/3=2.7\,\delta$.

\subsection*{How far to trust these numbers for a real device}

The parameters are rough typical values for hafnium dioxide on silicon; the trap density is well above that of a good thermal oxide. Equation \eqref{main} does not depend on the device model, but the value of $C''$ does. One large correction is quantum confinement of the surface electrons. A triangular well with the anisotropic masses of a (100) silicon surface lowers their sheet density to about one third of the classical value at the same band bending (0.33 with the asymptotic level formula, 0.32 with the exact levels). With that factor held constant and the gate voltage unchanged, $C''$ falls from 77 to $32\ \mu$F/cm$^2$/V$^2$, and the 25 mV shift from 6.0 to 2.5 nF/cm$^2$. These two values are good to about 10\%: a self-consistent solution of the Schr\"odinger and Poisson equations gives 30 and 2.4 with a hard wall, and 34 and 2.7 when the wave functions penetrate the SiO$_2$. Inversion then sets in at a higher gate voltage. For a real stack, take $C''$ from the measured curve rather than from the classical model. The swing smooths that curve too, so record it at an amplitude small enough that halving it leaves $C''$ unchanged within the noise.

Lateral fluctuations of fixed charge act in a similar way. A spread of gate voltage with zero mean and standard deviation $\sigma$ adds $\frac12\sigma^2C''$. Counting $10^{12}$ cm$^{-2}$ random charges in patches as wide as the depletion layer gives $\sigma=6.6$ mV and a shift of 1.7 nF/cm$^2$. These values depend strongly on the assumed patch width, because $\sigma$ in this count is inversely proportional to it. A gate only a few nanometres away screens the charges over a shorter length than the depletion layer, so the true shift can be much larger. For uncorrelated point charges with linear screening and electrons 5 to 2 nm below the surface, $\sigma$ is 17 to 28 mV if the charges sit at the silicon interface, which makes the shift 6 to 17 times larger and exceeds the one caused by a 25 mV signal. It is 7 to 11 mV if they sit between SiO$_2$ and HfO$_2$. Once $\sigma$ is comparable to $\phi_t$, the term $\frac12\sigma^2C''$ is only a rough guide. This shift is still there at $A\to0$, so the two-amplitude formula does not remove it.

Near threshold the response times I estimated are short compared with the period at 100 Hz; they lengthen as the surface electron density falls at lower bias. The product of $\omega$ and the response time is about $10^{-5}$ for interface traps with a capture cross-section of $10^{-16}$ cm$^2$, and below about $10^{-4}$ for filling a 10 $\mu$m channel fed from both ends. The direct-tunnelling conductance is much less certain. With the barriers taken as flat, it is $0.2\%$ of $\omega C$ for an HfO$_2$ barrier of 1.5 eV and a tunnelling mass of 0.2 free-electron masses, but about $33\%$ if the mass is 0.11. The tilt of the barriers in the oxide field raises these values to about $0.4\%$ and $50\%$. Its current is in quadrature with the capacitive current and drops out when the detection phase is correct. Leakage through defects can add to it, and both enter through any error in that phase.

The assumption most at risk is that $Q$ is single-valued. Traps inside the high-$k$ layer can respond more slowly than the test signal, and in a capacitor without source and drain the minority carriers may do so too. The reading then depends on frequency, and \eqref{main} no longer applies as it stands. I have not estimated the size of that effect. A reading that changes when the frequency is lowered with $A$ fixed is a warning of such slow charge, but not a proof: leakage combined with a fixed phase error adds a term proportional to $1/\omega$ and also changes the reading. The full set of values is in the numerical output below; the percentages printed there beside the false traps by formula belong to the full extraction.

\section*{Table of computed values}
\begin{verbatim}
temperature 300 K, thermal voltage 25.852 mV
SiO2 0.8 nm (k 3.9), HfO2 3.5 nm (k 20.0)
equivalent oxide thickness 1.4825 nm
silicon k 11.7, doping 1.0e+17 cm^-3, n_i 1.0e+10 cm^-3
true trap density 5.00e+11 cm^-2 eV^-1, frequency 100 Hz
Cox 2.3293 uF/cm2, Cit 0.08011 uF/cm2
band bending 0.8334 V, gate voltage from zero bending 0.9334 V
Cs 0.19958 uF/cm2
dCs/dpsi 3.6206 uF/cm2/V, d2Cs/dpsi2 136.28 uF/cm2/V^2
s = dpsi/dV 0.89280
C 0.249706 uF/cm2, C'' 77.008 uF/cm2/V^2
C'''' 9.1680e+03 uF/cm2/V^4
coefficient of A^2 C'' at 2 mV: fundamental 0.12500
same, full charge swing 0.16667
exponential charge, a = 0.5: reading/C 1.0315772
  1 + a^2/8 = 1.0312500, with a^4/192 1.0315755
A 10 mV peak: reading 0.250669 uF/cm2
  shift 0.9631, A^2C''/8 0.9626, bound 0.0012 nF/cm2
  shift/C 0.386 %, false traps 7.545e+09 cm^-2 eV^-1
  false traps by formula 7.538e+09 cm^-2 eV^-1, 1.51 % of true
A 25 mV peak: reading 0.255737 uF/cm2
  shift 6.0312, A^2C''/8 6.0163, bound 0.1720 nF/cm2
  shift/C 2.415 %, false traps 4.736e+10 cm^-2 eV^-1
  false traps by formula 4.711e+10 cm^-2 eV^-1, 9.47 % of true
A 50 mV peak: reading 0.273850 uF/cm2
  shift 24.1440, A^2C''/8 24.0651, bound 4.4639 nF/cm2
  shift/C 9.669 %, false traps 1.913e+11 cm^-2 eV^-1
  false traps by formula 1.884e+11 cm^-2 eV^-1, 38.26 % of true
reading at 12.5 mV 0.251211 uF/cm2
extrapolated C 0.249702 uF/cm2, error -0.0035 nF/cm2
neglected effects:
silicon surface field 0.1606 MV/cm
confined/classical electron density 0.328
with it, same gate voltage: C 0.1967 uF/cm2, C'' 32.40 uF/cm2/V^2
surface electrons 1.00e+17 cm^-3, top of 25 mV swing 2.33e+17
degeneracy correction to density there 0.301 %
barriers 3.1, 1.5 eV; masses 0.5, 0.2
tunnelling transmission 1.09e-13, conductance 3.21e-07 S/cm2
tunnelling conductance/(omega C) 2.04e-03
capture section 1e-16 cm2, trap delay 1.26e-08 s
omega*trap delay 7.93e-06
channel 10 um, mobility 200 cm2/Vs
channel filling time 1.93e-07 s, times omega 1.22e-04
field in SiO2 0.675, HfO2 0.132 MV/cm
fixed charge 1e+12 cm^-2, patch side 103.8 nm
lateral voltage spread 6.63 mV rms
lateral shift of C 1.692 nF/cm2
\end{verbatim}
